MARGIN COMMENTS ON THE KLEMENS ESTIMATE: WHAT MOVES THE UMKLAPP RATE IN GERMANIUM AT 500 K?

The result under comment. A phonon of angular frequency ω₁ in a Debye crystal of atoms of mass M, with sound velocity v, Debye frequency ω_D and Grüneisen parameter γ, has at high temperature T the umklapp rate

1/τ = 2γ² · (kT / Mv²) · ω₁² / ω_D.

It rests on the cubic coupling

|V₃|² = γ² ħ³ ω₁ω₂ω₃ / (2NMv²),

where N is the number of atoms. Here τ is the relaxation time of the occupation number, so the amplitude decays as exp(−t/2τ).

The question. One condition is changed at a time: temperature, phonon frequency, atomic mass, stiffness, or γ. Does the rate rise or fall, and by what factor? Comments 1 to 7 close the gaps in the derivation; comments 8 to 13 answer the question.

THE COUPLING

1. "The strain changes the frequency."
The strain meant here is the dilatation Δ = δV/V, because γ = −d ln ω / d ln V. Hence δω/ω = −γΔ, with one γ for all modes. A hydrostatic crystal with linear strain ε has Δ = 3ε, so its frequencies change by −3γε. 

2. "The coupling follows."
Write A_q = a_q + a†_(−q). The displacement is the sum over q of e_q √(ħ/2NMω_q) A_q exp(iq·r), with unit polarization vectors e_q. A longitudinal mode 1 with ω₁ = vq₁ then carries a dilatation of amplitude

Δ₁ = i q₁ √(ħ/2NMω₁) A₁.

The harmonic potential energy of a mode is (ħω/4) A_q A_(−q). At fixed displacement this energy is proportional to ω², which changes by the factor 1 − 2γΔ to first order. The change of energy is therefore −(γħω/2) Δ A_q A_(−q).

For a strain that varies in space, the estimate takes √(ω₂ω₃) in place of ω and couples modes with q₁ + q₂ + q₃ = G, a reciprocal lattice vector. This step is a premise: it carries a result for uniform strain over to umklapp partners.

3. "Compare with V₃."
The convention is H₃ = (1/3!) Σ V₃ A₁A₂A₃, summed over all ordered triples. A chosen mode 1 can stand in three places, which leaves the factor 3/6 = 1/2 in front of the sum over ordered pairs (2, 3). The same 1/2 stands in comment 2, so

|V₃| = γħ √(ω₂ω₃) · q₁ √(ħ/2NMω₁).

With q₁ = ω₁/v, the square is the coupling stated at the top. It is symmetric in the three frequencies, although mode 1 alone was treated as a strain: q₁²/ω₁ equals ω₁/v².

THE RATE

4. "By the golden rule."
The estimate counts the processes 1 + 2 → 3 and their reverse; the decay 1 → 2 + 3 is left out as a premise. The net loss of phonons 1 is proportional to

n₁n₂(n₃ + 1) − (n₁ + 1)(n₂ + 1)n₃.

This vanishes in equilibrium. If n₁ alone departs from equilibrium, the loss is (n₂ − n₃) times the departure. Therefore

1/τ = (2π/ħ²) Σ₂ |V₃|² (n₂ − n₃) δ(ω₁ + ω₂ − ω₃).

5. "For T above the Debye temperature."
When kT is large compared with ħω₂ and ħω₃, each occupation tends to kT/ħω, and with ω₃ = ω₁ + ω₂

n₂ − n₃ → kTω₁ / (ħω₂ω₃).

The product ω₂ω₃ cancels the one in |V₃|². One power of ω₁ comes from the coupling and the other from the occupation difference.

How high must T be? For small ω₁ the ratio of the Bose difference to this limit is (y/sinh y)², with y = ħω₂/2kT. It falls as ω₂ grows, so its lowest value belongs to ω₂ = ω_D. With the compiled Debye temperature of germanium, 373 K (Råsander 2015), that lowest value at 500 K is 0.955.

6. "A Debye sum yields."
Insert comments 3 and 5 into comment 4:

1/τ = πγ² (kT/Mv²) ω₁² J, with J = (1/N) Σ₂ δ(ω₁ + ω₂ − ω₃).

The factor 1/N of the coupling has gone into J, which is a density of matching partners per unit frequency.

One linear branch cannot supply J. Let ω = v|q|, with q reduced to the first Brillouin zone. Reduction selects the shortest equivalent vector, so |q₃| ≤ |q₁ + q₂| ≤ |q₁| + |q₂|. Energy conservation demands equality throughout. For an umklapp process this requires q₁ and q₂ to be parallel and their sum to lie on a zone face. A value of J for general umklapp partners is therefore a further premise, standing for partners on several branches.

7. "About 2."
The mismatch ω₃ − ω₂ lies between −ω_D and ω_D. Suppose each q₂ has one effective partner and the mismatch follows a normalized semicircle of radius ω_D. The density at its centre is 2/(πω_D). For ω₁ much smaller than ω_D this is J, and the prefactor becomes π · 2/π = 2.

Another premise gives another number. If ω₂ and ω₃ are drawn independently from the Debye spectrum 3ω²/ω_D³, then J tends to 9/(5ω_D), and the prefactor is 9π/5 = 5.65. Both choices give J ∝ 1/ω_D. The prefactor therefore cancels from every ratio below.

THE RESPONSES

8. The starting point.
The model crystal has the atomic mass of germanium, 72.63 amu, and the Debye temperature quoted above, taken to apply at 500 K. Its sound velocity of 3500 m/s and its γ = 0.8 are assumed. The phonon has ω₁ = 6 rad/ps, against ω_D = 48.8 rad/ps.

The formula gives 1/τ = 4.41 per ns, or τ = 227 ps, and a mean free path vτ of 0.794 µm. These are values of the model.

As a check on comments 4 to 7, place every partner at ω₂ = ω_D/2, keep the Bose occupations, and evaluate the semicircle at ω₁ instead of at its centre. The rate is then 0.978 times the formula.

9. Temperature raised from 500 K to 600 K.
Reasoning: more thermal phonons mean a larger occupation difference, which is linear in T. The rate must rise, in proportion to T at constant volume.

Calculation: the factor is 1.20, and the lifetime falls to 189 ps.

At constant pressure the crystal also expands. Softening lowers both ω_D and v, which raises the rate. The Debye wave vector, however, shrinks as V^(−1/3), and since v = ω_D/q_D this partly restores v. With ω_D ∝ V^(−γ) and v ∝ V^(1/3 − γ), the additional factor at fixed ω₁ is

(V′/V)^(3γ − 2/3).

Expansion thus adds to the rise if γ exceeds 2/9. The compiled linear expansion coefficient of germanium is 5.7 ppm/K at 293 K (Kaye and Laby Online, NPL). Held constant over this interval, and with γ fixed, it gives Δ = 0.171 % and an additional factor of 1.0030. In this model the direct effect of temperature is more than fifty times the effect of expansion.

10. Phonon frequency doubled.
Reasoning: a wave of higher frequency couples more strongly and also sees a larger occupation difference between its partners. Each effect supplies one factor of 2, so the rate rises.

Calculation: the rate is multiplied by 4, and τ becomes 56.7 ps. The product ω₁τ, the phase advanced during one lifetime, is halved, from 1360 to 680.

11. Every atom made heavier by a factor of 1.1, with force constants, volume and γ unchanged.
Reasoning: it is tempting to say that heavy atoms move less and so scatter less. But v² ∝ 1/M, so Mv² does not change, and neither does kT/Mv². What changes is the frequency scale: ω_D falls as M^(−1/2). The sign then depends on what is held fixed.

Calculation at fixed ω₁: the rate is proportional to M^(1/2) and is multiplied by 1.05. It rises, because the partners are packed into a narrower frequency range.

Calculation at fixed wave vector: ω₁ also falls as M^(−1/2), so ω₁²/ω_D does too. The rate is multiplied by 0.953. It falls.

12. All force constants raised by a factor of 1.1, with mass, volume and γ unchanged.
Reasoning: a stiffer crystal has smaller thermal strains, since Mv² grows in proportion to the force constant K. Its partners are also spread over a wider frequency range, since ω_D ∝ K^(1/2). At fixed ω₁ both changes lower the rate.

Calculation at fixed ω₁: the rate is proportional to K^(−3/2) and is multiplied by 0.867.

Calculation at fixed wave vector: ω₁² grows in proportion to K and cancels the growth of Mv². What remains is K^(−1/2), a factor of 0.953. The rate still falls, but by less.

13. The Grüneisen parameter changed.
Reasoning: γ enters the coupling as an amplitude and the rate as its square. Reversing its sign leaves the rate as it was; increasing its magnitude raises the rate.

Calculation: going from γ = 0.8 to an assumed 0.9 multiplies the rate by 1.27.

THE ANSWERS AS EXPONENTS

If a quantity X is multiplied by a factor s, the rate is multiplied by s to the power given here.

Temperature, at constant volume: 1.
Phonon frequency: 2.
Atomic mass: 1/2 at fixed frequency, −1/2 at fixed wave vector.
Force constants: −3/2 at fixed frequency, −1/2 at fixed wave vector.
Magnitude of γ: 2.

These exponents hold under the premises used above: kT large compared with the partner energies, ω₁ much smaller than ω_D, one γ for all modes, ω₁ = vq₁ for mode 1, and J ∝ 1/ω_D.